# Shot-noise displacement limit of a Michelson interferometer with both outputs counted: test program

```python
"""Shot-noise displacement limit of an ideal Michelson interferometer.
Result under test: dx = lambda / (4 pi sqrt(N)), N = P tau lambda / (h c),
for coherent light, both outputs counted, one mirror displaced.
P: total detected power, tau: counting time, N: mean photon number,
phi = 4 pi (x1 - x2) / lambda: phase difference between the arms.
Port A has mean N sin^2(phi/2), port B has mean N cos^2(phi/2).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import expm
from scipy.signal import welch
from scipy.special import gammaln
from scipy.stats import poisson

rng = np.random.default_rng(12345)
h, c, hbar, e, kB = const.h, const.c, const.hbar, const.e, const.k
fm = 1e-15

# Inputs of the example
wavelength = 633e-9
power = 1e-6
tau = 1.0

photon_energy = h * c / wavelength
N = power * tau / photon_energy
dphi = 1 / np.sqrt(N)
to_x = wavelength / (4 * np.pi)
dx = to_x * dphi


# --- Fields: mirror boundary condition and splitter matrix ---
splitter = np.array([[1, 1j], [1j, 1]]) / np.sqrt(2)


def output_fractions(k, x1, x2):
    """Power fractions at ports A and B for mirrors at x1 and x2."""
    # incoming exp(ikz) + r exp(-ikz) vanishes at the mirror
    r = [-np.exp(1j * k * x) / np.exp(-1j * k * x) for x in (x1, x2)]
    field = splitter @ (np.array(r) * (splitter @ np.array([1, 0])))
    return np.abs(field) ** 2


k0 = 2 * np.pi / wavelength
for x in np.linspace(-0.4, 0.7, 9) * wavelength:
    phi = 4 * np.pi * x / wavelength
    expected = [np.sin(phi / 2) ** 2, np.cos(phi / 2) ** 2]
    assert np.allclose(output_fractions(k0, x, 0), expected, atol=1e-12)
    assert np.allclose(output_fractions(k0, x + wavelength / 2, 0),
                       expected, atol=1e-12)

# --- Quantum calculation of the whole interferometer in Fock space ---
dim, nbar = 24, 2.0
levels = np.arange(dim)
lower = np.diag(np.sqrt(levels[1:]), 1)
mode_a = np.kron(lower, np.eye(dim))
mode_b = np.kron(np.eye(dim), lower)
U = expm(1j * np.pi / 4 * (mode_a.T @ mode_b + mode_b.T @ mode_a))
coherent = np.exp(-nbar / 2 + levels * np.log(nbar) / 2
                  - gammaln(levels + 1) / 2)
vacuum = np.eye(dim)[0]
after_first_pass = U @ np.kron(coherent, vacuum)
photons_in_arm1 = np.repeat(levels, dim)


def joint_counts(phi):
    """Probability of (n_A, n_B) at arm phase difference phi."""
    state = U @ (np.exp(1j * phi * photons_in_arm1) * after_first_pass)
    return (np.abs(state) ** 2).reshape(dim, dim)


def fisher(prob_of_phi, phi, step=1e-4):
    p = prob_of_phi(phi)
    slope = (prob_of_phi(phi + step) - prob_of_phi(phi - step)) / (2 * step)
    keep = p > 1e-13
    return np.sum(slope[keep] ** 2 / p[keep])


fock_info = []
for phi in (0.4, np.pi / 2, 2.5):
    pa = poisson.pmf(levels, nbar * np.sin(phi / 2) ** 2)
    pb = poisson.pmf(levels, nbar * np.cos(phi / 2) ** 2)
    assert np.allclose(joint_counts(phi), np.outer(pa, pb), atol=1e-10)
    both = fisher(joint_counts, phi)
    only_a = fisher(lambda q: joint_counts(q).sum(axis=1), phi)
    assert abs(both / nbar - 1) < 1e-5
    assert abs(only_a / (nbar * np.cos(phi / 2) ** 2) - 1) < 1e-5
    fock_info.append((phi, both / nbar, only_a / nbar))

# --- Simulated counting at the true photon number ---
trials = 200_000  # relative error of a standard deviation: about 0.16 %


def counts(mean_total, eps, visibility=1.0, size=trials):
    """Counts at phase pi/2 + eps."""
    s = visibility * np.sin(eps)
    return (rng.poisson(mean_total * (1 + s) / 2, size).astype(float),
            rng.poisson(mean_total * (1 - s) / 2, size).astype(float))


def ratio_readout(nA, nB):
    return to_x * np.arcsin((nA - nB) / (nA + nB))


simulated = np.std(ratio_readout(*counts(N, 0.0)))
assert abs(simulated / dx - 1) < 0.01
off_centre = ratio_readout(*counts(N, 0.6))
assert abs(np.std(off_centre) / dx - 1) < 0.01
assert abs(np.mean(off_centre) - to_x * 0.6) < 5 * dx / np.sqrt(trials)

# One output at half fringe, total power known
nA, _ = counts(N, 0.0)
dx_one = np.sqrt(2) * dx
assert abs(np.std(to_x * (2 * nA / N - 1)) / dx_one - 1) < 0.01

# --- Noise density from a time series of 1 ms readings ---
bin_time = 1e-3
series = ratio_readout(*counts(N * bin_time / tau, 0.0))
freq, density = welch(series, fs=1 / bin_time, nperseg=1000)
asd = np.sqrt(2 * tau) * dx
assert abs(np.sqrt(np.mean(density[5:-5])) / asd - 1) < 0.02
# an average over tau passes the one-sided noise bandwidth 1/(2 tau)
f = np.arange(0, 2000, 0.01)
assert abs(trapezoid(np.sinc(f) ** 2, f) - 0.5) < 1e-4

# --- Imperfect efficiency and contrast (rough bench values) ---
efficiency, visibility = 0.8, 0.95
small_N = 1e6
incident = counts(small_N, 0.0, visibility)
hitA, hitB = (rng.binomial(n.astype(np.int64), efficiency)
              for n in incident)
spread = np.std(to_x * (hitA - hitB) / (hitA + hitB) / visibility)
loss_factor = 1 / (visibility * np.sqrt(efficiency))
assert abs(spread / (to_x / np.sqrt(small_N) * loss_factor) - 1) < 0.01
dx_lossy = dx * loss_factor

# --- Power noise away from balance ---
offset, power_noise = 1e-9, 1e-3
fluctuating = N * (1 + power_noise * rng.standard_normal(trials))
nA, nB = counts(fluctuating, offset / to_x)
x_power = offset * power_noise
raw = np.std(to_x * (nA - nB) / N)
assert abs(raw / np.hypot(dx, x_power) - 1) < 0.01
assert abs(np.std(ratio_readout(nA, nB)) / dx - 1) < 0.01

# --- Laser frequency error with unequal arms ---
mismatch, freq_error = 1e-3, 1e6
laser_freq = c / wavelength
x_freq = mismatch * freq_error / laser_freq
balanced = wavelength * (0.125 + 0.5 * round(2 * mismatch / wavelength))
fA, fB = output_fractions(k0 * (1 + freq_error / laser_freq), balanced, 0)
assert abs(ratio_readout(fA, fB) / x_freq - 1) < 2e-3

# --- Johnson noise of two load resistors ---
resistance, temperature = 1e6, 293.0
current = e * N / tau
x_johnson = to_x * np.sqrt(2 * 2 * kB * temperature
                           / (resistance * tau)) / current
# voltage density 4kTR must give the equipartition value kT/C on a capacitor
cap = 1e-12
lorentz = quad(lambda u: 1 / (1 + u * u), 0, np.inf)[0]
v2 = 4 * kB * temperature * resistance * lorentz / (
    2 * np.pi * resistance * cap)
assert abs(v2 / (kB * temperature / cap) - 1) < 1e-8

# --- Drifts and mirror motion (rough bench values) ---
arm, air_excess, air_dT = 0.1, 2.7e-4, 1e-3
x_air = arm * air_excess * air_dT / temperature
expansion, base_dT = 1.2e-5, 1e-4
x_base = arm * expansion * base_dT
mass, mount_freq = 0.01, 1e3
x_thermal = np.sqrt(2 * kB * temperature / mass) / (2 * np.pi * mount_freq)
# bound: differential impulse acting on free mirrors for the whole time
x_radiation = 2 * hbar * k0 * np.sqrt(N) * tau / mass

assert round(dx / fm) == 28
assert x_radiation < 1e-3 * dx
assert min(x_air, x_base, x_freq) > 10 * dx

print(f"wavelength                         {wavelength*1e9:.0f} nm")
print(f"total detected power               {power*1e6:.1f} uW")
print(f"counting time                      {tau:.1f} s")
print(f"photon energy                      {photon_energy/e:.4f} eV")
print(f"photon energy                      {photon_energy:.4e} J")
print(f"mean photon number N               {N:.4e}")
print(f"square root of N                   {np.sqrt(N):.4e}")
print(f"phase error                        {dphi:.4e} rad")
print(f"lambda/(4 pi)                      {to_x*1e9:.3f} nm/rad")
print(f"fringe period in displacement      {wavelength/2*1e9:.1f} nm")
print(f"DISPLACEMENT LIMIT                 {dx/fm:.2f} fm")
print(f"limit / wavelength                 {dx/wavelength:.3e}")
print(f"simulated counting, half fringe    {simulated/fm:.2f} fm")
print(f"simulated counting, 0.6 rad off    {np.std(off_centre)/fm:.2f} fm")
print(f"one output only, half fringe       {dx_one/fm:.2f} fm")
print(f"one-sided noise density            {asd/fm:.2f} fm/sqrt(Hz)")
print("Fock-space test: information per mean photon")
for phi, both, only_a in fock_info:
    print(f"  phase {phi:.3f} rad: both {both:.5f}, port A {only_a:.5f}")
print("Neglected effects, rough bench values")
print(f"efficiency, contrast               {efficiency}, {visibility}")
print(f"limit with both, 1 uW incident     {dx_lossy/fm:.1f} fm")
print(f"photocurrent, both detectors       {current*1e6:.3f} uA")
print(f"load resistors, temperature        {resistance/1e6:.0f} Mohm,"
      f" {temperature:.0f} K")
print(f"Johnson noise                      {x_johnson/fm:.1f} fm")
print(f"shot and Johnson noise together    "
      f"{np.hypot(dx, x_johnson)/fm:.1f} fm")
print(f"offset, relative power noise       {offset*1e9:.0f} nm,"
      f" {power_noise:.0e}")
print(f"power noise, raw difference        {x_power/fm:.0f} fm")
print(f"arm mismatch, frequency drift      {mismatch*1e3:.0f} mm,"
      f" {freq_error/1e6:.0f} MHz")
print(f"laser frequency drift              {x_freq/fm:.0f} fm")
print(f"arm length                         {arm*1e3:.0f} mm")
print(f"air: n-1, temperature change       {air_excess:.1e},"
      f" {air_dT*1e3:.1f} mK")
print(f"air in one arm                     {x_air*1e12:.0f} pm")
print(f"steel base: expansion, change      {expansion:.1e} /K,"
      f" {base_dT*1e3:.1f} mK")
print(f"expansion of base under one arm    {x_base*1e12:.0f} pm")
print(f"mirror mass, mount resonance       {mass*1e3:.0f} g,"
      f" {mount_freq/1e3:.0f} kHz")
print(f"thermal vibration, all frequencies {x_thermal/fm:.0f} fm")
print(f"radiation-pressure noise, bound    {x_radiation/fm:.1e} fm")
print("PASS")
```

It prints:

```
wavelength                         633 nm
total detected power               1.0 uW
counting time                      1.0 s
photon energy                      1.9587 eV
photon energy                      3.1381e-19 J
mean photon number N               3.1866e+12
square root of N                   1.7851e+06
phase error                        5.6019e-07 rad
lambda/(4 pi)                      50.373 nm/rad
fringe period in displacement      316.5 nm
DISPLACEMENT LIMIT                 28.22 fm
limit / wavelength                 4.458e-08
simulated counting, half fringe    28.27 fm
simulated counting, 0.6 rad off    28.24 fm
one output only, half fringe       39.91 fm
one-sided noise density            39.91 fm/sqrt(Hz)
Fock-space test: information per mean photon
  phase 0.400 rad: both 1.00000, port A 0.96053
  phase 1.571 rad: both 1.00000, port A 0.50000
  phase 2.500 rad: both 1.00000, port A 0.09943
Neglected effects, rough bench values
efficiency, contrast               0.8, 0.95
limit with both, 1 uW incident     33.2 fm
photocurrent, both detectors       0.511 uA
load resistors, temperature        1 Mohm, 293 K
Johnson noise                      12.6 fm
shot and Johnson noise together    30.9 fm
offset, relative power noise       1 nm, 1e-03
power noise, raw difference        1000 fm
arm mismatch, frequency drift      1 mm, 1 MHz
laser frequency drift              2111 fm
arm length                         100 mm
air: n-1, temperature change       2.7e-04, 1.0 mK
air in one arm                     92 pm
steel base: expansion, change      1.2e-05 /K, 0.1 mK
expansion of base under one arm    120 pm
mirror mass, mount resonance       10 g, 1 kHz
thermal vibration, all frequencies 143 fm
radiation-pressure noise, bound    3.7e-04 fm
PASS
```
